# Eliminating the Substrate from a Harmonic Model of a Strained Island: verification in Python

```python
"""
Result under test: in a harmonic ball-and-spring model of a strained island,
eliminating the substrate displacements leaves the island-only energy
    E_red(v) = c - g.v + v.Sigma.v/2,
    Sigma = K_II - K_IS K_SS^-1 K_SI,   g = f_I - K_IS K_SS^-1 f_S,
    c = E0 - f_S.K_SS^-1.f_S/2,
which has the relaxed energy and island displacements of the full model.
Symbols: K stiffness matrix, f misfit force, E0 energy of the undisplaced
lattice, I island, S substrate, v island displacements. The full energy is
E = sum over bonds of k (extension - natural excess)^2 / 2.
Units: nm, eV, K. The model is two-dimensional: energies are per atomic sheet.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu, spsolve
from scipy import constants
from types import SimpleNamespace

SPACING = 0.27          # nm
MISFIT = 0.04
K_NEAR = 200.0          # eV/nm^2, nearest neighbours
K_DIAG = 100.0          # eV/nm^2, diagonal neighbours
TEMPERATURE = 800.0     # K
MORSE_INVERSE_WIDTH = 15.0   # 1/nm, rough typical size
PERIOD, DEPTH = 48, 24
PYRAMID = (12, 10, 8, 6)
BLOCK = (12, 12, 12)


def build_model(period, depth, rows, misfit=MISFIT):
    """Bond list of substrate plus island; row y = 0 is held fixed."""
    sites = [(x, y) for y in range(1, depth + 1) for x in range(period)]
    for level, width in enumerate(rows):
        start = (period - width) // 2
        sites += [(start + i, depth + 1 + level) for i in range(width)]
    index = {site: n for n, site in enumerate(sites)}
    bonds = []
    for x, y in [(x, 0) for x in range(period)] + sites:
        for dx, dy in ((1, 0), (0, 1), (1, 1), (-1, 1)):
            other = ((x + dx) % period, y + dy)
            if (y == 0 and dy == 0) or other not in index:
                continue
            share = 0.5 * ((y > depth) + (y + dy > depth))
            stiffness = K_DIAG if dx and dy else K_NEAR
            bonds.append((index.get((x, y), -1), index[other],
                          dx, dy, stiffness, share))
    table = np.array(bonds, dtype=float)
    tail, head = table[:, 0].astype(int), table[:, 1].astype(int)
    vector = SPACING * table[:, 2:4]
    length = np.linalg.norm(vector, axis=1)
    stiffness, share = table[:, 4], table[:, 5]
    count = len(table)
    number = np.arange(count)
    mobile = tail >= 0
    differences = []
    for component in (0, 1):
        row = np.concatenate([number, number[mobile]])
        col = np.concatenate([2 * head, 2 * tail[mobile]]) + component
        val = np.concatenate([np.ones(count), -np.ones(mobile.sum())])
        differences.append(sp.csr_matrix((val, (row, col)),
                                         shape=(count, 2 * len(sites))))
    unit = vector / length[:, None]
    root = np.sqrt(stiffness)
    weighted = (sp.diags(root * unit[:, 0]) @ differences[0]
                + sp.diags(root * unit[:, 1]) @ differences[1]).tocsr()
    return SimpleNamespace(
        weighted=weighted, excess=root * share * misfit * length,
        differences=differences, vector=vector, length=length,
        stiffness=stiffness, share=share, misfit=misfit,
        n_sub=2 * period * depth, n_all=2 * len(sites))


def bond_energy(model, u):
    return 0.5 * np.sum((model.weighted @ u - model.excess) ** 2)


def full_matrices(model):
    stiffness = (model.weighted.T @ model.weighted).tocsc()
    return stiffness, model.weighted.T @ model.excess


def bare_surface_stiffness(period, depth):
    """Eliminate the island-free substrate row by row, up to its surface."""
    one = np.eye(period)
    right = np.roll(one, 1, axis=1)
    xx, yy = np.diag([1.0, 0.0]), np.diag([0.0, 1.0])
    up_right = 0.5 * np.array([[1.0, 1.0], [1.0, 1.0]])
    up_left = 0.5 * np.array([[1.0, -1.0], [-1.0, 1.0]])
    lateral = np.kron(2 * one - right - right.T, K_NEAR * xx)
    own = np.kron(one, K_NEAR * yy + K_DIAG * (up_right + up_left))
    coupling = (np.kron(one, K_NEAR * yy) + np.kron(right, K_DIAG * up_right)
                + np.kron(right.T, K_DIAG * up_left))
    surface = lateral + own
    for _ in range(depth - 1):
        surface = lateral + own - coupling.T @ np.linalg.solve(
            surface + own, coupling)
    return surface


def reduce_island(period, surface, rows, misfit=MISFIT):
    """Island-only matrix, force and constant from the surface stiffness."""
    local = build_model(period, 1, rows, misfit)
    touching = local.share > 0
    weighted, excess = local.weighted[touching], local.excess[touching]
    matrix = (weighted.T @ weighted).toarray()
    force = weighted.T @ excess
    n = 2 * period
    k_tt = matrix[:n, :n] + surface
    k_ti, k_ii = matrix[:n, n:], matrix[n:, n:]
    response = np.linalg.solve(k_tt, np.column_stack([k_ti, force[:n]]))
    sigma = k_ii - k_ti.T @ response[:, :-1]
    g = force[n:] - k_ti.T @ response[:, -1]
    e0 = 0.5 * excess @ excess
    constant = e0 - 0.5 * force[:n] @ response[:, -1]
    v = np.linalg.solve(sigma, g)
    return SimpleNamespace(
        sigma=sigma, g=g, constant=constant, v=v, k_ii=k_ii, e0=e0,
        f_island=force[n:], f_surface=force[:n],
        energy=constant - 0.5 * g @ v,
        u_surface=response[:, -1] - response[:, :-1] @ v)


def true_length_energy(model, start, inverse_width=0.0):
    """Newton minimum with true bond lengths; Morse bonds if width given."""
    u = start.copy()
    bx, by = model.differences
    natural = model.length * (1 + model.share * model.misfit)
    k = model.stiffness
    for _ in range(30):
        rx = model.vector[:, 0] + bx @ u
        ry = model.vector[:, 1] + by @ u
        r = np.hypot(rx, ry)
        x = r - natural
        if inverse_width:
            decay = np.exp(-inverse_width * x)
            energy = np.sum(k * (1 - decay) ** 2) / (2 * inverse_width ** 2)
            slope = k * decay * (1 - decay) / inverse_width
            curve = k * decay * (2 * decay - 1)
        else:
            energy, slope, curve = 0.5 * np.sum(k * x * x), k * x, k
        nx, ny = rx / r, ry / r
        gradient = bx.T @ (slope * nx) + by.T @ (slope * ny)
        side = slope / r
        hxx = sp.diags(curve * nx ** 2 + side * ny ** 2)
        hyy = sp.diags(curve * ny ** 2 + side * nx ** 2)
        hxy = sp.diags((curve - side) * nx * ny)
        hessian = (bx.T @ hxx @ bx + by.T @ hyy @ by
                   + bx.T @ hxy @ by + by.T @ hxy @ bx).tocsc()
        if np.max(np.abs(gradient)) < 1e-9:
            np.linalg.cholesky(hessian.toarray())   # fails unless a minimum
            return energy
        u = u - spsolve(hessian, gradient)
    raise AssertionError("Newton minimisation did not converge")


# Full problem: every atom kept, energy evaluated as a sum over bonds.
full = build_model(PERIOD, DEPTH, PYRAMID)
K, f = full_matrices(full)
factor = splu(K)
u_full = factor.solve(f)
energy_full = bond_energy(full, u_full)
ns = full.n_sub

# Reduced problem: the substrate enters only through its surface stiffness.
surface = bare_surface_stiffness(PERIOD, DEPTH)
red = reduce_island(PERIOD, surface, PYRAMID)
energy_error = abs(red.energy - energy_full)
displacement_error = np.max(np.abs(red.v - u_full[ns:]))
surface_error = np.max(np.abs(red.u_surface - u_full[ns - 2 * PERIOD:ns]))
assert energy_error < 1e-10
assert displacement_error < 1e-10 and surface_error < 1e-10
assert np.linalg.eigvalsh(red.sigma)[0] > 0

# The reduced energy also holds away from the minimum.
imposed = 0.01 * np.random.default_rng(3).standard_normal(len(red.v))
u_sub = spsolve(K[:ns, :ns], f[:ns] - K[:ns, ns:] @ imposed)
energy_imposed = bond_energy(full, np.concatenate([u_sub, imposed]))
reduced_imposed = (red.constant - red.g @ imposed
                   + 0.5 * imposed @ red.sigma @ imposed)
assert abs(energy_imposed - reduced_imposed) < 1e-9 * energy_imposed

# Inverse block and rank of the substrate correction.
selector = np.zeros((full.n_all, len(red.v)))
selector[ns:] = np.eye(len(red.v))
inverse_block = factor.solve(selector)[ns:]
sigma_inverse = np.linalg.inv(red.sigma)
assert np.allclose(inverse_block, sigma_inverse, rtol=1e-8, atol=1e-11)
correction_rank = np.linalg.matrix_rank(red.k_ii - red.sigma, tol=1e-8)
assert correction_rank == 2 * PYRAMID[0]

# Two faulty shortcuts.
energy_frozen = red.e0 - 0.5 * red.f_island @ np.linalg.solve(
    red.k_ii, red.f_island)
v_no_force = np.linalg.solve(red.sigma, red.f_island)
energy_no_force = red.e0 - 0.5 * red.f_island @ v_no_force
shift_no_force = np.max(np.abs(v_no_force - red.v))
assert energy_frozen > red.energy
assert abs(energy_no_force - red.energy) > 1e-4

# A second island with the same base reuses the same surface stiffness.
block = reduce_island(PERIOD, surface, BLOCK)
full_block = build_model(PERIOD, DEPTH, BLOCK)
K_block, f_block = full_matrices(full_block)
energy_block = bond_energy(full_block, splu(K_block).solve(f_block))
assert abs(energy_block - block.energy) < 1e-10
kT = constants.k * TEMPERATURE / constants.e
log_ratio = np.linalg.slogdet(red.sigma)[1] - np.linalg.slogdet(block.sigma)[1]
log_ratio_full = (np.linalg.slogdet(K.toarray())[1]
                  - np.linalg.slogdet(K_block.toarray())[1])
assert abs(log_ratio - log_ratio_full) < 1e-7
vibrational_difference = 0.5 * kT * log_ratio

# Flat film: atomistic energy of one added layer against elasticity.
c11, c12 = K_NEAR + K_DIAG, K_DIAG
film_formula = 0.5 * SPACING ** 2 * MISFIT ** 2 * (c11 - c12 ** 2 / c11)
small_surface = bare_surface_stiffness(8, 6)
film_atom = (reduce_island(8, small_surface, (8,) * 4).energy
             - reduce_island(8, small_surface, (8,) * 3).energy) / 8
assert abs(film_atom / film_formula - 1) < 1e-8
cubic = np.full((3, 3), c12) + (c11 - c12) * np.eye(3)
strain = np.array([-MISFIT, -MISFIT])
normal = -cubic[2, :2] @ strain / cubic[2, 2]
strain3 = np.append(strain, normal)
film_biaxial = 0.5 * SPACING ** 2 * strain3 @ cubic @ strain3

# Strain of each island row and of the surface beneath the island.
row_strain, first = [], 0
for width in PYRAMID:
    ux = red.v[2 * first:2 * (first + width):2]
    row_strain.append((ux[-1] - ux[0]) / ((width - 1) * SPACING))
    first += width
assert row_strain[-1] > row_strain[0]
left = (PERIOD - PYRAMID[0]) // 2
under = red.u_surface[0::2][left:left + PYRAMID[0]]
under_strain = (under[-1] - under[0]) / ((PYRAMID[0] - 1) * SPACING)
residual = ((full.weighted @ u_full - full.excess)
            / np.sqrt(full.stiffness) / full.length)

# Neglected effects: true bond lengths, Morse bonds, cell size, heat.
energy_true = true_length_energy(full, u_full)
energy_morse = true_length_energy(full, u_full, MORSE_INVERSE_WIDTH)
weak = build_model(PERIOD, DEPTH, PYRAMID, MISFIT / 10)
energy_weak = true_length_energy(weak, u_full / 10)
change_true = energy_true / energy_full - 1
change_weak = energy_weak / (energy_full / 100) - 1
assert abs(change_weak) < abs(change_true) / 5
cell_energy = [red.energy]
for scale in (2, 4):
    larger = bare_surface_stiffness(scale * PERIOD, scale * DEPTH)
    cell_energy.append(reduce_island(scale * PERIOD, larger, PYRAMID).energy)
step_ratio = ((cell_energy[1] - cell_energy[0])
              / (cell_energy[2] - cell_energy[1]))
assert 3 < step_ratio < 5
energy_large = cell_energy[2] + (cell_energy[2] - cell_energy[1]) / 3
probe = np.zeros(len(red.v))
middle = sum(PYRAMID[:-1]) + PYRAMID[-1] // 2
probe[2 * middle], probe[2 * (middle - 1)] = 1.0, -1.0
bond_rms = np.sqrt(kT * probe @ sigma_inverse @ probe)

to_gpa = constants.e * 1e27 / 1e9
print("lattice spacing a =", SPACING, "nm; misfit =", MISFIT)
print("springs k1, k2 =", K_NEAR, K_DIAG, "eV/nm^2")
print(f"C11, C12 = {c11/SPACING*to_gpa:.0f}, {c12/SPACING*to_gpa:.0f} GPa")
print("substrate columns, mobile rows =", PERIOD, DEPTH)
print("island rows (atoms) =", PYRAMID, " total =", sum(PYRAMID))
print("unknowns, full and reduced =", full.n_all, len(red.v))
print("rank of substrate correction =", correction_rank)
print(f"energy of undisplaced lattice E0 = {red.e0:.6f} eV")
print(f"constant c after elimination = {red.constant:.6f} eV")
print(f"relaxed energy, full = {energy_full:.9f} eV")
print(f"relaxed energy, reduced = {red.energy:.9f} eV")
print(f"energy difference = {energy_error:.1e} eV")
print(f"largest island displacement difference = {displacement_error:.1e} nm")
print(f"largest surface-row difference = {surface_error:.1e} nm")
print(f"largest island displacement component = {np.max(np.abs(red.v)):.5f} nm")
print(f"imposed displacement, full energy = {energy_imposed:.8f} eV")
print(f"imposed displacement, reduced energy = {reduced_imposed:.8f} eV")
print(f"frozen substrate energy = {energy_frozen:.6f} eV")
print(f"energy with substrate force omitted = {energy_no_force:.6f} eV")
print(f"displacement error from that omission = {shift_no_force:.5f} nm")
print("row strains, base to top =",
      ", ".join(f"{100*s:.3f}" for s in row_strain), "%")
print(f"substrate surface strain under island = {100*under_strain:.3f} %")
print(f"most compressed bond = {100*residual.min():.2f} %")
print(f"most stretched bond = {100*residual.max():.2f} %")
print(f"flat film energy per atom, atomistic = {1000*film_atom:.4f} meV")
print(f"flat film energy per atom, formula = {1000*film_formula:.4f} meV")
print(f"36 atoms at flat-film energy = {sum(PYRAMID)*film_atom:.5f} eV")
print(f"12 x 3 block, reduced energy = {block.energy:.6f} eV")
print(f"12 x 3 block, full energy = {energy_block:.6f} eV")
print(f"true bond lengths, energy = {energy_true:.6f} eV")
print(f"  change from harmonic = {100*change_true:.2f} %")
print(f"  change at one tenth of the misfit = {100*change_weak:.3f} %")
print("Morse inverse width =", MORSE_INVERSE_WIDTH, "1/nm")
print(f"Morse bonds, energy = {energy_morse:.6f} eV")
print(f"  change from harmonic = {100*(energy_morse/energy_full-1):.2f} %")
print("energy for cell x1, x2, x4 =",
      ", ".join(f"{e:.6f}" for e in cell_energy), "eV")
print(f"ratio of successive changes = {step_ratio:.2f}")
print(f"extrapolated to a large cell = {energy_large:.6f} eV")
print(f"temperature = {TEMPERATURE:.0f} K; kT = {kT:.5f} eV")
print(f"thermal rms length change, top bond = {bond_rms:.5f} nm")
print(f"natural excess of a film bond = {MISFIT*SPACING:.5f} nm")
print(f"ln det Sigma, pyramid minus block = {log_ratio:.5f}")
print(f"ln det K, pyramid minus block = {log_ratio_full:.5f}")
print(f"vibrational free energy difference = {vibrational_difference:.5f} eV")
print(f"flat film, biaxial / in-plane energy = {film_biaxial/film_atom:.3f}")
print(f"mismatch across base = {PYRAMID[0]*MISFIT:.2f} lattice spacings")
print("finished without a failed check")
```

Printed output:

```
lattice spacing a = 0.27 nm; misfit = 0.04
springs k1, k2 = 200.0 100.0 eV/nm^2
C11, C12 = 178, 59 GPa
substrate columns, mobile rows = 48 24
island rows (atoms) = (12, 10, 8, 6)  total = 36
unknowns, full and reduced = 2376 72
rank of substrate correction = 24
energy of undisplaced lattice E0 = 1.318032 eV
constant c after elimination = 1.231129 eV
relaxed energy, full = 0.136373734 eV
relaxed energy, reduced = 0.136373734 eV
energy difference = 2.2e-15 eV
largest island displacement difference = 2.0e-16 nm
largest surface-row difference = 2.0e-16 nm
largest island displacement component = 0.05487 nm
imposed displacement, full energy = 3.16223675 eV
imposed displacement, reduced energy = 3.16223675 eV
frozen substrate energy = 0.230682 eV
energy with substrate force omitted = -1.285917 eV
displacement error from that omission = 0.10524 nm
row strains, base to top = 2.073, 2.877, 3.462, 3.897 %
substrate surface strain under island = 0.944 %
most compressed bond = -3.30 %
most stretched bond = 1.31 %
flat film energy per atom, atomistic = 15.5520 meV
flat film energy per atom, formula = 15.5520 meV
36 atoms at flat-film energy = 0.55987 eV
12 x 3 block, reduced energy = 0.136754 eV
12 x 3 block, full energy = 0.136754 eV
true bond lengths, energy = 0.134044 eV
  change from harmonic = -1.71 %
  change at one tenth of the misfit = -0.172 %
Morse inverse width = 15.0 1/nm
Morse bonds, energy = 0.140307 eV
  change from harmonic = 2.88 %
energy for cell x1, x2, x4 = 0.136374, 0.135122, 0.134817 eV
ratio of successive changes = 4.11
extrapolated to a large cell = 0.134715 eV
temperature = 800 K; kT = 0.06894 eV
thermal rms length change, top bond = 0.01615 nm
natural excess of a film bond = 0.01080 nm
ln det Sigma, pyramid minus block = 2.41531
ln det K, pyramid minus block = 2.41531
vibrational free energy difference = 0.08325 eV
flat film, biaxial / in-plane energy = 2.500
mismatch across base = 0.48 lattice spacings
finished without a failed check
```
